# Kirkendall marker velocity and its sign from the vacancy flux: a program that tests the result

```python
"""Kirkendall marker velocity in a binary diffusion couple.

Result under test: v = (D_B - D_A) * dx_B/dz = J_V / c
  v        marker velocity relative to the unreacted ends of the couple
  D_A, D_B intrinsic diffusion coefficients (fluxes relative to the lattice)
  x_B      atomic fraction of B; z points from the A-rich to the B-rich end
  J_V, c   vacancy flux relative to the lattice, and atom density
Example: A = copper, B = zinc, copper joined to alpha brass.
Lengths are in micrometres and times in seconds unless a name says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf

# Rough typical inputs for copper / alpha brass
temperature = 1050.0             # K
D_cu, D_zn = 0.2, 0.5            # um^2/s
x_right = 0.30                   # zinc fraction of the brass
x_mid = x_right / 2
days = 10.0
t_end = days * constants.day
atom_density = 85.0              # atoms/nm^3
log_slope = 8.0                  # d ln D / d x_B
volume_ratio = 1.2               # partial volume of Zn / that of Cu
activation_eV = 1.8
vacancy_formation_eV = 1.2
dislocation_density = 0.1        # lines per um^2
core_radius = 3.0e-4             # um


def constant(value):
    return lambda x: value + 0.0 * x


def rising(value):
    return lambda x: value * np.exp(log_slope * (x - x_mid))


def lattice_cells(DA, DB, VB=1.0):
    """Count atoms in cells bounded by lattice planes; partial volume of A is 1.

    Neither the marker velocity nor an interdiffusion coefficient is used.
    """
    half = 2.0 * 1.025 ** np.arange(175)
    width0 = np.concatenate((half[::-1], half))
    m = half.size
    x0 = np.where(np.arange(2 * m) < m, 0.0, x_right)
    atoms = width0 / (1 - x0 + VB * x0)
    y0 = np.empty(4 * m)
    y0[::2], y0[1::2] = atoms * (1 - x0), atoms * x0

    def rate(t, y):
        nA, nB = y[::2], y[1::2]
        width = nA + VB * nB
        x = nB / (nA + nB)
        x_face = (x[1:] + x[:-1]) / 2
        distance = (width[1:] + width[:-1]) / 2
        flux_A = -DA(x_face) * np.diff(nA / width) / distance
        flux_B = -DB(x_face) * np.diff(nB / width) / distance
        out = np.zeros_like(y)
        out[:-2:2] -= flux_A
        out[2::2] += flux_A
        out[1:-2:2] -= flux_B
        out[3::2] += flux_B
        return out

    times = t_end * np.array([0.25, 0.99, 1.0, 1.01])
    sol = solve_ivp(rate, (0, times[-1]), y0, method="LSODA", t_eval=times,
                    rtol=1e-7, atol=1e-8, lband=3, uband=3)
    assert sol.success
    widths = sol.y[::2] + VB * sol.y[1::2]
    shift = widths[:m].sum(axis=0) - half.sum()
    velocity = (shift[3] - shift[1]) / (times[3] - times[1])
    final_width = widths[:, 2]
    centre = np.cumsum(final_width) - final_width / 2 - half.sum()
    x = sol.y[1::2, 2] / (sol.y[::2, 2] + sol.y[1::2, 2])
    gradient = (x[m + 4] - x[m - 5]) / (centre[m + 4] - centre[m - 5])
    return dict(shift=shift[2], early=shift[0], v=velocity, z=centre, x=x,
                gradient=gradient, x_marker=(x[m] + x[m - 1]) / 2)


def similarity(DA, DB):
    """End-frame solution in eta = z/sqrt(t), then the marker condition."""
    def mixed(x):
        return (1 - x) * DB(x) + x * DA(x)

    def equations(eta, y):
        slope = y[1] / mixed(y[0])
        return np.vstack((slope, -eta * slope / 2))

    def ends(left, right):
        return np.array([left[0], right[0] - x_right])

    eta = np.linspace(-6.4, 6.4, 401)
    D0 = float(mixed(x_mid))
    guess_x = x_mid * (1 + erf(eta / np.sqrt(4 * D0)))
    guess_q = D0 * np.gradient(guess_x, eta)
    sol = solve_bvp(equations, ends, eta, np.vstack((guess_x, guess_q)),
                    tol=1e-6, max_nodes=20000)
    assert sol.success, sol.message

    def profile(e):
        x, q = sol.sol(e)
        return x, q / mixed(x)

    def mismatch(K):
        x, slope = profile(K)
        return float(K - 2 * (DB(x) - DA(x)) * slope)

    K = brentq(mismatch, -2, 2)
    x, slope = profile(K)
    return dict(K=K, x=float(x), gradient=float(slope) / np.sqrt(t_end),
                profile=profile)


# Constant coefficients: atom counting against the end-frame solution
cells = lattice_cells(constant(D_cu), constant(D_zn))
theory = similarity(constant(D_cu), constant(D_zn))
shift = theory["K"] * np.sqrt(t_end)
v_formula = (D_zn - D_cu) * theory["gradient"]
assert abs(cells["shift"] / shift - 1) < 5e-3
assert abs(cells["v"] / v_formula - 1) < 5e-3
assert abs(cells["shift"] / cells["early"] - 2) < 0.01
inside = np.abs(cells["z"]) < 5000
x_theory = theory["profile"](cells["z"][inside] / np.sqrt(t_end))[0]
profile_error = np.max(np.abs(cells["x"][inside] - x_theory))
assert profile_error < 1e-3
D_mixed = (1 - x_mid) * D_zn + x_mid * D_cu
shift_estimate = ((D_zn - D_cu) * x_right
                  * np.sqrt(t_end / (np.pi * D_mixed)))
assert abs(shift_estimate / shift - 1) < 0.05

# Interchanging the mobilities must reverse the motion
swapped = lattice_cells(constant(D_zn), constant(D_cu))
swapped_theory = similarity(constant(D_zn), constant(D_cu))
swapped_shift = swapped_theory["K"] * np.sqrt(t_end)
assert swapped["shift"] < 0 < cells["shift"]
assert abs(swapped["shift"] / swapped_shift - 1) < 5e-3

# Composition-dependent coefficients: the local law must still hold
varying = lattice_cells(rising(D_cu), rising(D_zn))
varying_theory = similarity(rising(D_cu), rising(D_zn))
varying_shift = varying_theory["K"] * np.sqrt(t_end)
assert abs(varying["shift"] / varying_shift - 1) < 5e-3

# Unequal partial volumes: measured correction against its formula
unequal = lattice_cells(constant(D_cu), constant(D_zn), volume_ratio)
mean_volume = 1 + (volume_ratio - 1) * unequal["x_marker"]
volume_factor = volume_ratio / mean_volume ** 2
measured_factor = unequal["v"] / ((D_zn - D_cu) * unequal["gradient"])
assert abs(measured_factor / volume_factor - 1) < 5e-3

# Atom-vacancy exchange between planes, with no vacancy sources or sinks.
# Plane spacing is 1 and the exchange rate of A is 1.
rate_A, rate_B, vacancy0, dt = 1.0, 2.5, 0.01, 0.1
plane = np.arange(400) - 199.5
x_plane = x_mid * (1 + np.tanh(plane / 10))
A = (1 - vacancy0) * (1 - x_plane)
B = (1 - vacancy0) * x_plane


def exchange(A, B, steps):
    A, B = A.copy(), B.copy()
    for _ in range(steps):
        V = 1 - A - B
        hop_A = rate_A * dt * (A[:-1] * V[1:] - A[1:] * V[:-1])
        hop_B = rate_B * dt * (B[:-1] * V[1:] - B[1:] * V[:-1])
        A[:-1] -= hop_A
        A[1:] += hop_A
        B[:-1] -= hop_B
        B[1:] += hop_B
    return A, B


def right_vacancies(A, B):
    return np.sum(1 - A[200:] - B[200:])


def vacancy_flux(A, B):
    later = exchange(A, B, 2)
    return (right_vacancies(*later) - right_vacancies(A, B)) / (2 * dt)


difference = (rate_B - rate_A) * vacancy0
flux_start = vacancy_flux(A, B)
flux_formula = (1 - vacancy0) * difference * x_mid / 10
assert abs(flux_start / flux_formula - 1) < 0.01
A_late, B_late = exchange(A, B, 10000)
V_late = 1 - A_late - B_late
x_late = B_late / (A_late + B_late)
local_formula = (1 - vacancy0) * difference * (x_late[200] - x_late[199])
no_sink_ratio = vacancy_flux(A_late, B_late) / local_formula
gain_right = right_vacancies(A_late, B_late) - right_vacancies(A, B)
assert gain_right > 0
assert 0 < no_sink_ratio < 0.4

# Vacancy excess midway between dislocations acting as perfect sinks
eta = np.linspace(-5, 5, 4001)
slope = theory["profile"](eta)[1]
source = (D_zn - D_cu) * np.max(np.abs(np.gradient(slope, eta))) / t_end
DV_times_fraction = (1 - x_mid) * D_cu + x_mid * D_zn
outer = 1 / np.sqrt(np.pi * dislocation_density)
excess = quad(lambda u: source * (outer**2 - np.exp(2*u))
              / (2 * DV_times_fraction), np.log(core_radius),
              np.log(outer))[0]
excess_formula = (source / (2*np.pi*dislocation_density*DV_times_fraction)
                  * (np.log(outer / core_radius) - 0.5))
assert abs(excess / excess_formula - 1) < 1e-4

# Thermal estimates
k_eV = constants.k / constants.e
vacancy_fraction = np.exp(-vacancy_formation_eV / (k_eV * temperature))
hotter = np.exp(activation_eV / (2 * k_eV)
                * (1 / temperature - 1 / (temperature + 10))) - 1

day = constants.day
v_nm_s = v_formula * 1000
print("COPPER / ALPHA BRASS, rough typical inputs")
print(f"temperature: {temperature:.0f} K")
print(f"anneal time: {days:.0f} days")
print(f"zinc fraction, left and right: 0 and {x_right:.2f}")
print(f"D_Cu: {D_cu:.2f} um^2/s")
print(f"D_Zn: {D_zn:.2f} um^2/s")
print(f"atom density: {atom_density:.0f} atoms/nm^3")
print("MARKER AT THE END OF THE ANNEAL")
print(f"interdiffusion coefficient at x_B={x_mid:.2f}: {D_mixed:.3f} um^2/s")
print(f"zinc fraction at marker: {theory['x']:.4f}")
print(f"zinc gradient at marker: {theory['gradient']:.4e} 1/um")
print(f"J_Cu/c: {D_cu * theory['gradient'] * day:+.3f} um/day")
print(f"J_Zn/c: {-D_zn * theory['gradient'] * day:+.3f} um/day")
print(f"J_V/c = marker velocity: {v_formula * day:+.3f} um/day")
print(f"same velocity: {v_nm_s:+.4f} nm/s")
print(f"vacancy flux: {atom_density * v_nm_s:+.2f} vacancies/(nm^2 s)")
print(f"velocity from atom counting: {cells['v'] * day:+.3f} um/day")
print(f"K: {theory['K']:.5f} um/s^0.5")
print(f"displacement, similarity solution: {shift:+.2f} um")
print(f"displacement, atom counting: {cells['shift']:+.2f} um")
print(f"displacement, closed estimate: {shift_estimate:+.2f} um")
print(f"displacement at quarter time: {cells['early']:+.2f} um")
print(f"largest composition difference: {profile_error:.1e}")
print("MOBILITIES INTERCHANGED")
print(f"displacement, similarity solution: {swapped_shift:+.2f} um")
print(f"displacement, atom counting: {swapped['shift']:+.2f} um")
print("EXCHANGE MODEL WITHOUT SINKS (spacing 1, A rate 1)")
print(f"B exchange rate: {rate_B:.1f}; vacancy fraction: {vacancy0:.2f}")
print(f"initial vacancy flux, counted: {flux_start:+.4e}")
print(f"initial vacancy flux, formula: {flux_formula:+.4e}")
print(f"late time: {10000 * dt:.0f}")
print(f"late flux / local formula: {no_sink_ratio:.3f}")
print(f"largest vacancy excess: {100*(V_late.max()/vacancy0-1):.1f} %")
print(f"largest vacancy deficit: {100*(1-V_late.min()/vacancy0):.1f} %")
print("NEGLECTED EFFECTS, rough sizes")
print(f"d ln D/dx_B: {log_slope:.1f}")
print(f"D ratio across couple: {np.exp(log_slope * x_right):.1f}")
print(f"displacement with varying D, similarity: {varying_shift:+.2f} um")
print(f"displacement with varying D, counting: {varying['shift']:+.2f} um")
print(f"partial volume ratio Zn/Cu: {volume_ratio:.2f}")
print(f"velocity factor, formula: {volume_factor:.4f}")
print(f"velocity factor, counting: {measured_factor:.4f}")
print(f"displacement with unequal volumes: {unequal['shift']:+.2f} um")
print(f"activation energy: {activation_eV:.1f} eV")
print(f"displacement change for +10 K: {100 * hotter:+.1f} %")
print(f"vacancy formation energy: {vacancy_formation_eV:.1f} eV")
print(f"equilibrium vacancy fraction: {vacancy_fraction:.1e}")
print(f"dislocation density: {dislocation_density:.1f} per um^2")
print(f"dislocation core radius: {core_radius * 1000:.1f} nm")
print(f"relative vacancy excess, perfect sinks: {excess:.1e}")
print("all good")
```

Running it gives:

```
COPPER / ALPHA BRASS, rough typical inputs
temperature: 1050 K
anneal time: 10 days
zinc fraction, left and right: 0 and 0.30
D_Cu: 0.20 um^2/s
D_Zn: 0.50 um^2/s
atom density: 85 atoms/nm^3
MARKER AT THE END OF THE ANNEAL
interdiffusion coefficient at x_B=0.15: 0.455 um^2/s
zinc fraction at marker: 0.1568
zinc gradient at marker: 1.3516e-04 1/um
J_Cu/c: +2.336 um/day
J_Zn/c: -5.839 um/day
J_V/c = marker velocity: +3.503 um/day
same velocity: +0.0405 nm/s
vacancy flux: +3.45 vacancies/(nm^2 s)
velocity from atom counting: +3.503 um/day
K: 0.07538 um/s^0.5
displacement, similarity solution: +70.07 um
displacement, atom counting: +70.06 um
displacement, closed estimate: +69.97 um
displacement at quarter time: +35.03 um
largest composition difference: 2.0e-06
MOBILITIES INTERCHANGED
displacement, similarity solution: -95.82 um
displacement, atom counting: -95.81 um
EXCHANGE MODEL WITHOUT SINKS (spacing 1, A rate 1)
B exchange rate: 2.5; vacancy fraction: 0.01
initial vacancy flux, counted: +2.2229e-04
initial vacancy flux, formula: +2.2275e-04
late time: 1000
late flux / local formula: 0.192
largest vacancy excess: 10.7 %
largest vacancy deficit: 12.1 %
NEGLECTED EFFECTS, rough sizes
d ln D/dx_B: 8.0
D ratio across couple: 11.0
displacement with varying D, similarity: +76.28 um
displacement with varying D, counting: +76.27 um
partial volume ratio Zn/Cu: 1.20
velocity factor, formula: 1.1296
velocity factor, counting: 1.1297
displacement with unequal volumes: +79.88 um
activation energy: 1.8 eV
displacement change for +10 K: +9.8 %
vacancy formation energy: 1.2 eV
equilibrium vacancy fraction: 1.7e-06
dislocation density: 0.1 per um^2
dislocation core radius: 0.3 nm
relative vacancy excess, perfect sinks: 1.6e-06
all good
```
